# Charge-Dependent Capacitance Matching for a Hysteresis-Free Ferroelectric Gate: a program that tests the result

```python
"""Hysteresis-free condition for a uniform ferroelectric in series with a MOS capacitor.

Result under test: a slow gate sweep is reversible when, at every swept charge Q,
    1/C_F(Q) + 1/C_S(Q) > 0,   1/C_F = t g''(P) / (1 + eps_b g''(P)),
so t must stay below t_c = min over Q of (1 + eps_b g'') / (|g''| C_S), where g'' < 0.
Symbols: g(P) = a P^2/2 + b P^4/4 ferroelectric energy density, P polarization,
eps_b background permittivity, t ferroelectric thickness, Q gate charge per area,
psi surface potential of a p-type semiconductor, C_ox oxide capacitance,
C_S capacitance of oxide and semiconductor in series. SI units inside.
"""
import numpy as np
from scipy.constants import e as q_e, k as k_B, epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

a, b = -1.0e9, 1.0e11
eps_b = 10 * epsilon_0
eps_s, eps_ox, t_ox = 12 * epsilon_0, 4 * epsilon_0, 1e-9
T, N_A, n_i = 300.0, 1e24, 1e16
vt = k_B * T / q_e
r2 = (n_i / N_A) ** 2
C_ox = eps_ox / t_ox
L_D = np.sqrt(eps_s * vt / (q_e * N_A))
PSI_LO, PSI_HI = -0.30, 1.25
assert eps_b * abs(a) < 1


def g1(P):
    return a * P + b * P**3


def g2(P):
    return a + 3 * b * P**2


def charge(psi):
    """Gate charge from the first integral of the Poisson-Boltzmann equation."""
    u = np.asarray(psi, float) / vt
    holes = np.where(np.abs(u) < 1e-3, u**2 / 2 - u**3 / 6 + u**4 / 24,
                     np.expm1(-u) + u)
    F = holes + r2 * (np.expm1(u) - u)
    return np.sign(u) * np.sqrt(2 * F) * eps_s * vt / L_D


def cap_semiconductor(psi):
    u = psi / vt
    if abs(u) < 1e-9:
        return eps_s / L_D * np.sqrt(1 + r2)
    rho = q_e * N_A * (np.expm1(-u) - r2 * np.expm1(u))
    return eps_s * abs(rho) / abs(float(charge(psi)))


def cap_series(psi):
    return 1 / (1 / C_ox + 1 / cap_semiconductor(psi))


def psi_of_charge(Q):
    if Q == 0:
        return 0.0
    return brentq(lambda s: float(charge(s)) - Q, PSI_LO, PSI_HI, xtol=1e-14)


def polarization(Q):
    """Solve Q = P + eps_b g'(P) by Newton iteration."""
    P = np.asarray(Q, float) / (1 + eps_b * a)
    for _ in range(40):
        P = P - (P + eps_b * g1(P) - Q) / (1 + eps_b * g2(P))
    return P


def inv_cap_ferro(P, t):
    return t * g2(P) / (1 + eps_b * g2(P))


# Semiconductor charge against direct integration of Poisson's equation
for psi_s in (-0.2, 0.3, 1.1):
    sgn = np.sign(psi_s)

    def poisson(x, y):
        return [y[1], -np.expm1(-y[0]) + r2 * np.expm1(y[0])]

    def reached(x, y, target=psi_s / vt):
        return y[0] - target
    reached.terminal = True
    start = [sgn * 1e-5, sgn * 1e-5 * np.sqrt(1 + r2)]
    sol = solve_ivp(poisson, (0, 100), start, method="DOP853",
                    events=reached, rtol=1e-10, atol=1e-13)
    assert len(sol.t_events[0]) == 1
    Q_direct = eps_s * vt / L_D * sol.y_events[0][0][1]
    assert abs(Q_direct / float(charge(psi_s)) - 1) < 1e-6

# Both differential capacitances against finite differences
for psi_s in (-0.15, 0.4, 1.05):
    h = 1e-5
    dQ = float(charge(psi_s + h) - charge(psi_s - h))
    dV = 2 * h + dQ / C_ox
    assert abs(dQ / dV / cap_series(psi_s) - 1) < 1e-5
for Q in (-0.03, 0.01, 0.08):
    h = 1e-5
    dE = float(g1(polarization(Q + h)) - g1(polarization(Q - h)))
    assert abs(dE / (2 * h) / inv_cap_ferro(polarization(Q), 1.0) - 1) < 1e-5


# Limiting thickness from the capacitance condition
def thickness_at(P):
    psi = psi_of_charge(float(P + eps_b * g1(P)))
    return (1 + eps_b * g2(P)) / (-g2(P) * cap_series(psi))


P_spinodal = np.sqrt(-a / (3 * b))


def limiting(sign):
    grid = sign * np.linspace(1e-4, 0.995 * P_spinodal, 400)
    k = int(np.argmin([thickness_at(P) for P in grid]))
    assert 0 < k < len(grid) - 1
    lo, hi = sorted((grid[k - 1], grid[k + 1]))
    res = minimize_scalar(thickness_at, bounds=(lo, hi), method="bounded",
                          options={"xatol": 1e-10})
    return res.fun, res.x


t_acc, P_acc = limiting(-1)
t_inv, P_inv = limiting(+1)
t_flat = thickness_at(0.0)
t_safe = (1 / abs(a) - eps_b) / C_ox
t_c = min(t_acc, t_inv, t_flat)
assert t_safe < t_acc < t_inv < t_flat
Q_acc = float(P_acc + eps_b * g1(P_acc))
Q_inv = float(P_inv + eps_b * g1(P_inv))

# The same thicknesses from monotonicity of the computed voltage curve
psi_tab = np.linspace(PSI_LO, PSI_HI, 40001)
Q_tab = charge(psi_tab)
VS_tab = psi_tab + Q_tab / C_ox
E_tab = g1(polarization(Q_tab))


def monotonic_limit(mask):
    lo, hi = 1e-9, 2e-7
    for _ in range(50):
        mid = (lo + hi) / 2
        if np.all(np.diff((mid * E_tab + VS_tab)[mask]) > 0):
            lo = mid
        else:
            hi = mid
    return lo


t_mono = monotonic_limit(psi_tab > -1)
t_mono_inv = monotonic_limit(psi_tab >= 0)
assert abs(t_mono / t_c - 1) < 1e-5
assert abs(t_mono_inv / t_inv - 1) < 1e-5


# Hessian of the energy, by differences of the energy itself
def energy(P, Q, t):
    psi = psi_of_charge(Q)
    area = quad(lambda s: float(charge(s)), 0, psi, epsabs=1e-15, epsrel=1e-12)[0]
    U_S = Q**2 / (2 * C_ox) + Q * psi - area
    return t * (a * P**2 / 2 + b * P**4 / 4 + (Q - P)**2 / (2 * eps_b)) + U_S


C_star = cap_series(psi_of_charge(Q_acc))
for factor in (0.9, 1.1):
    t, h = factor * t_c, 1e-4
    G = {(i, j): energy(P_acc + i * h, Q_acc + j * h, t)
         for i in (-1, 0, 1) for j in (-1, 0, 1)}
    GPP = (G[1, 0] - 2 * G[0, 0] + G[-1, 0]) / h**2
    GQQ = (G[0, 1] - 2 * G[0, 0] + G[0, -1]) / h**2
    GPQ = (G[1, 1] - G[1, -1] - G[-1, 1] + G[-1, -1]) / (4 * h**2)
    scaled = (GPP * GQQ - GPQ**2) * eps_b * C_star / t
    expected = 1 + g2(P_acc) * (eps_b + t * C_star)
    assert abs(scaled - expected) < 2e-3
    assert (scaled > 0) == (factor < 1)

# Slow sweeps: P moves along the force until the force vanishes
P_grid = np.linspace(-0.12, 0.12, 4001)
dv = 0.5e-3


def settle(pos, i):
    if pos[i]:
        return i + int(np.argmax(~pos[i:]))
    return i - int(np.argmax(pos[i::-1]))


def loop_span(t, v_lo, v_hi, start):
    """Gate-voltage span over which up and down sweeps give different states."""
    volts = np.arange(v_lo, v_hi, dv)
    total = t * Q_tab / eps_b + VS_tab
    g1_grid = g1(P_grid)
    pos = np.empty((len(volts), len(P_grid)), bool)
    for n, v in enumerate(volts):
        Q = np.interp(v + t * P_grid / eps_b, total, Q_tab)
        pos[n] = (Q - P_grid) / eps_b > g1_grid
    up, down = np.empty(len(volts), int), np.empty(len(volts), int)
    i = start
    for n in range(len(volts)):
        i = up[n] = settle(pos[n], i)
    for n in reversed(range(len(volts))):
        i = down[n] = settle(pos[n], i)
    differ = np.abs(up - down) > 5
    assert not differ[0] and not differ[-1]
    return differ.sum() * dv


def multivalued_span(t, v_lo, v_hi):
    """Span of gate voltages met more than once by the equilibrium curve."""
    volts = np.arange(v_lo, v_hi, dv)
    V = t * E_tab + VS_tab
    first = np.searchsorted(np.maximum.accumulate(V), volts)
    last = np.searchsorted(np.minimum.accumulate(V[::-1])[::-1], volts)
    return np.sum(first != last) * dv


cases = [("0.98 t_c", 0.98 * t_c), ("1.05 t_c", 1.05 * t_c),
         ("flat-band matching", t_flat)]
spans = []
for name, t in cases:
    seen = loop_span(t, -1.5, 2.5, 0)
    curve = multivalued_span(t, -1.5, 2.5)
    assert abs(seen - curve) <= 4.5 * dv
    assert (seen == 0) == (t < t_c)
    spans.append((name, t, seen, curve))

# A sweep from flat band into inversion is limited only by its own charges
t_window = 0.995 * t_inv
assert t_window > t_c
window_span = loop_span(t_window, 0.0, 2.5, len(P_grid) // 2)
full_span = multivalued_span(t_window, -1.5, 2.5)
assert window_span == 0 and full_span > 0

# Internal voltage gain at the limiting charge
t_work = 0.9 * t_c
psi_pair = psi_of_charge(Q_acc) + np.array([-1e-5, 1e-5])
Q_pair = charge(psi_pair)
VS_pair = psi_pair + Q_pair / C_ox
VG_pair = t_work * g1(polarization(Q_pair)) + VS_pair
gain_fd = np.diff(VS_pair)[0] / np.diff(VG_pair)[0]
gain = 1 / (1 + C_star * inv_cap_ferro(P_acc, t_work))
assert abs(gain_fd / gain - 1) < 1e-3
assert abs(gain * (1 - t_work / t_c) - 1) < 1e-6

print(f"a = {a:.3e} m/F")
print(f"b = {b:.3e} m^5/(F C^2)")
print(f"background relative permittivity = {eps_b/epsilon_0:.1f}")
print(f"eps_b |a| = {eps_b*abs(a):.4f}")
print(f"semiconductor relative permittivity = {eps_s/epsilon_0:.1f}")
print(f"oxide relative permittivity = {eps_ox/epsilon_0:.1f}")
print(f"oxide thickness = {t_ox*1e9:.2f} nm")
print(f"temperature = {T:.1f} K")
print(f"acceptor density = {N_A:.2e} m^-3")
print(f"intrinsic density = {n_i:.2e} m^-3")
print(f"thermal voltage = {vt*1e3:.3f} mV")
print(f"Debye length = {L_D*1e9:.3f} nm")
print(f"oxide capacitance = {C_ox*100:.3f} uF/cm^2")
print(f"P where g'' = 0: {P_spinodal*100:.3f} uC/cm^2")
print(f"t_c, full sweep (accumulation limits) = {t_acc*1e9:.3f} nm")
print(f"t_c from monotonicity search = {t_mono*1e9:.3f} nm")
print(f"limiting charge, accumulation = {Q_acc*100:.3f} uC/cm^2")
print(f"t_c, sweep with Q >= 0 (inversion limits) = {t_inv*1e9:.3f} nm")
print(f"limiting charge, inversion = {Q_inv*100:.3f} uC/cm^2")
print(f"thickness from matching at Q = 0 only = {t_flat*1e9:.3f} nm")
print(f"sufficient bound from C_ox and |a| = {t_safe*1e9:.3f} nm")
print(f"table thickness 0.9 t_c = {t_work*1e9:.3f} nm")
for name, Q in (("accumulation", Q_acc), ("flat band", 0.0),
                ("depletion", 0.004), ("inversion", Q_inv)):
    psi = psi_of_charge(Q)
    CS = cap_series(psi)
    CF = 1 / inv_cap_ferro(float(polarization(Q)), t_work)
    assert CF < 0 and CS < abs(CF)
    print(f"{name}: Q = {Q*100:.3f} uC/cm^2, psi = {psi:.4f} V, "
          f"C_S = {CS*100:.3f}, |C_F| = {abs(CF)*100:.3f} uF/cm^2")
print(f"gain dV_S/dV_G at limiting charge, 0.9 t_c = {gain:.3f}")
print(f"same gain by finite difference = {gain_fd:.3f}")
print(f"sweep voltage step = {dv*1e3:.2f} mV")
for name, t, seen, curve in spans:
    print(f"{name}: t = {t*1e9:.3f} nm, loop span = {seen*1e3:.1f} mV, "
          f"multivalued span = {curve*1e3:.1f} mV")
print(f"restricted-sweep test thickness = {t_window*1e9:.3f} nm")
print(f"loop span, flat band to inversion = {window_span*1e3:.1f} mV")
print(f"multivalued span, full range, same t = {full_span*1e3:.1f} mV")
print("OK")
```

Printed output:

```
a = -1.000e+09 m/F
b = 1.000e+11 m^5/(F C^2)
background relative permittivity = 10.0
eps_b |a| = 0.0885
semiconductor relative permittivity = 12.0
oxide relative permittivity = 4.0
oxide thickness = 1.00 nm
temperature = 300.0 K
acceptor density = 1.00e+24 m^-3
intrinsic density = 1.00e+16 m^-3
thermal voltage = 25.852 mV
Debye length = 4.141 nm
oxide capacitance = 3.542 uF/cm^2
P where g'' = 0: 5.774 uC/cm^2
t_c, full sweep (accumulation limits) = 31.314 nm
t_c from monotonicity search = 31.314 nm
limiting charge, accumulation = -1.213 uC/cm^2
t_c, sweep with Q >= 0 (inversion limits) = 32.299 nm
limiting charge, inversion = 1.463 uC/cm^2
thickness from matching at Q = 0 only = 61.254 nm
sufficient bound from C_ox and |a| = 25.735 nm
table thickness 0.9 t_c = 28.183 nm
accumulation: Q = -1.213 uC/cm^2, psi = -0.1333 V, C_S = 3.089, |C_F| = 3.432 uF/cm^2
flat band: Q = 0.000 uC/cm^2, psi = 0.0000 V, C_S = 1.488, |C_F| = 3.234 uF/cm^2
depletion: Q = 0.400 uC/cm^2, psi = 0.4958 V, C_S = 0.380, |C_F| = 3.255 uF/cm^2
inversion: Q = 1.463 uC/cm^2, psi = 1.0896 V, C_S = 3.080, |C_F| = 3.530 uF/cm^2
gain dV_S/dV_G at limiting charge, 0.9 t_c = 10.000
same gain by finite difference = 10.000
sweep voltage step = 0.50 mV
0.98 t_c: t = 30.688 nm, loop span = 0.0 mV, multivalued span = 0.0 mV
1.05 t_c: t = 32.880 nm, loop span = 16.0 mV, multivalued span = 16.0 mV
flat-band matching: t = 61.254 nm, loop span = 826.5 mV, multivalued span = 826.5 mV
restricted-sweep test thickness = 32.137 nm
loop span, flat band to inversion = 0.0 mV
multivalued span, full range, same t = 5.0 mV
OK
```
